Halving Bifluoride with HCl in 0.1 M HF: Dose and Etch Rate

**Problem**

A thermal SiO₂ film is etched at 25 °C in hydrofluoric acid of total concentration C = 0.1 M. Part of the HF dissociates, and part of the resulting fluoride binds a second HF molecule to form bifluoride:

HF ⇌ H⁺ + F⁻, constant Ka = 6.8×10⁻⁴ M

HF + F⁻ ⇌ HF₂⁻, constant K = 4 M⁻¹

The etch rate is taken as linear in molecular HF and bifluoride,

R = a[HF] + b[HF₂⁻], a = 10 nm/min per M, b = 40 nm/min per M.

All four parameters are rough typical values. Hydrochloric acid is added while C and the temperature are held fixed.

(a) Find the composition without HCl.
(b) Find the HCl concentration A that halves the bifluoride concentration, and explain its size.
(c) Find the change in etch rate.
(d) For which ratios b/a does the etch rate fall, and how does the answer depend on C?
(e) Judge how far the result can be trusted for a real bath.

**Conventions**

Write H = [HF], F = [F⁻], X = [HF₂⁻] and h = [H⁺]. H is free molecular HF, not the total C. Subscript 0 means no HCl, and subscript 1 means half the bifluoride. The solution is first treated as ideal, so concentrations stand in the equilibrium laws. HCl is fully dissociated, and OH⁻ is neglected because the bath is strongly acidic. The rate slopes a and b are assumed not to change when HCl is added.

Four equations fix the composition. The two equilibria give

hF = KaH, X = KHF. (1)

Each bifluoride ion holds two fluorine atoms, so conservation of fluorine reads

C = H + F + 2X. (2)

The chloride concentration is A. Electrical neutrality therefore requires

h = A + F + X. (3)

**(a) Composition without HCl**

With A = 0, equations (3) and (1) give

h₀ = F₀ + X₀ = F₀(1 + KH₀).

Putting this into h₀F₀ = KaH₀ yields

F₀²(1 + KH₀) = KaH₀,

F₀ = √[KaH₀/(1 + KH₀)]. (4)

The fluorine balance becomes one equation for H₀:

C = H₀ + F₀(1 + 2KH₀). (5)

Since H₀/(1 + KH₀) grows with H₀, so does F₀, and hence the whole right side of (5). There is one root. Solved numerically, it is H₀ = 0.0886 M. Then KH₀ = 0.354, and

F₀ = √(6.8×10⁻⁴ × 0.0886/1.354) = 0.00667 M,

X₀ = 0.354 × 0.00667 = 0.00236 M,

h₀ = 0.00667 + 0.00236 = 0.00903 M.

Here and below, unrounded values are carried from step to step, so a last digit may differ from that obtained with the rounded numbers. About 89 % of the total HF is free molecular HF.

**(b) The HCl dose**

The target is X₁ = X₀/2 = 0.00118 M. It is easier to prescribe X₁ and deduce A than the reverse. From (1), F₁ = X₁/(KH₁), and (2) becomes

C − 2X₁ = H₁ + X₁/(KH₁).

Multiplication by H₁ gives a quadratic equation:

H₁² − (C − 2X₁)H₁ + X₁/K = 0. (6)

Its roots have the sum C − 2X₁ and the product X₁/K. These are also the sum and product of H₁ and F₁, so the two roots are the HF and F⁻ concentrations of one solution, and choosing the other root exchanges them. The larger root is

H₁ = ½{C − 2X₁ + √[(C − 2X₁)² − 4X₁/K]} = 0.0945 M.

The remaining concentrations follow:

F₁ = X₁/(KH₁) = 0.00313 M,

h₁ = KaH₁/F₁ = 0.0206 M,

A = h₁ − F₁ − X₁ = 0.02056 − 0.00313 − 0.00118 = 0.01625 M.

The smaller root gives A = −0.096 M. A negative A means added strong base, which halves bifluoride by turning most of the HF into F⁻. Thus one acid dose meets the requirement:

A ≈ 0.016 M HCl.

This is about 1.35 mL of 12 M acid per litre of finished bath. The value of −log₁₀(h/1 M) falls from 2.04 to 1.69.

To see what sets the dose, let r = H₁/H₀. Halving the bifluoride gives

F₁ = X₀/(2KH₁) = KH₀F₀/(2KH₁) = F₀/(2r).

The dissociation law then gives

h₁ = KaH₁/F₁ = Ka(rH₀)(2r/F₀) = 2r²(KaH₀/F₀) = 2r²h₀.

With (3), the dose becomes

A = 2r²h₀ − F₀/(2r) − X₀/2. (7)

Consider weak dissociation, meaning Ka → 0 at fixed C. The ions then hold a vanishing share of the fluorine, H₁ and H₀ both approach C, and r → 1. Equation (7) reduces to

A → 2h₀ − (F₀ + X₀)/2 = 2h₀ − h₀/2 = (3/2)h₀. (8)

The hydrogen ion concentration must double to halve F⁻ at nearly constant H. Meanwhile the HF itself supplies only half as many hydrogen ions as before, so HCl must supply the other 1.5h₀.

For the present bath this limit gives 0.0136 M, below the full result of 1.80h₀. The difference comes from r = 1.067. Molecular HF rises by 6.7 %. This favours bifluoride, so F must fall by the factor 2r, and it also raises h = KaH/F by a further factor r. Hence h must rise by the factor 2r² = 2.28 instead of 2.

**(c) The etch-rate change**

Write the fluorine balance before and after the addition, using 2X₁ = X₀:

H₀ + F₀ + 2X₀ = H₁ + F₁ + X₀.

Therefore

H₁ − H₀ = F₀ − F₁ + X₀. (9)

The bifluoride change is −X₀/2, so

R₁ − R₀ = a(F₀ − F₁ + X₀) − bX₀/2. (10)

The first term is the gain from HF set free by the acid, and the second is the loss from bifluoride. Numerically,

gain: 10 × 0.00591 = 0.0591 nm/min,

loss: 40 × 0.00118 = 0.0473 nm/min,

R₁ − R₀ = +0.012 nm/min.

The rate moves from 0.981 to 0.992 nm/min, an increase of 1.2 % relative to the bath without HCl. Although bifluoride is four times as effective per mole in this law, halving it does not slow the etch. Each bifluoride ion lost returns two HF molecules once its fluoride is protonated, and the acid also protonates fluoride that was free.

A large excess of HCl gives a second limit. F and X then tend to zero, H tends to C, and the model rate tends to

aC = 10 × 0.1 = 1.00 nm/min.

This is about 2 % above R₀. Within this law, even complete removal of bifluoride leaves the rate nearly unchanged at this concentration.

**(d) When the rate falls**

Setting (10) to zero gives the break-even ratio

(b/a)* = 2(F₀ − F₁ + X₀)/X₀ = 2 + 2F₀/X₀ − 2F₁/X₀.

From (1), F₀/X₀ = 1/(KH₀). Since X₀ = 2X₁, also F₁/X₀ = 1/(2KH₁). Hence

(b/a)* = 2 + 2/(KH₀) − 1/(KH₁). (11)

For the example,

(b/a)* = 2 + 5.64 − 2.65 = 5.0.

Halving the bifluoride lowers the rate if b/a exceeds 5.0, and raises it if b/a is smaller. The assumed ratio is 4, which explains the small increase.

For weak dissociation H₀ ≈ H₁ ≈ C, and (11) becomes

(b/a)* ≈ 2 + 1/(KC). (12)

This gives 4.5 at 0.1 M, somewhat below the full value. Its two terms have a direct meaning: 2 counts the HF recovered from each lost bifluoride ion, and 1/(KC) counts the free fluoride protonated along with it. In stronger HF there is less free fluoride per bifluoride ion, so the second term shrinks and the loss of bifluoride weighs more.

With b/a held at 4, equation (12) puts the crossover at C ≈ 1/(2K) = 0.125 M. Solving (11) numerically, with the composition recalculated at each C, gives 0.148 M. At half that concentration, halving the bifluoride raises the rate by 2.3 %; at twice that concentration, it lowers the rate by 1.7 %.

**(e) Comparison with a real bath**

A 0.1 M bath contains about 0.2 % HF by weight. Etch rates of thermal oxide in such dilute baths are roughly of the order of 1 nm/min, so the example lies in a realistic range. The calculated change of 1.2 %, however, is small enough for several uncertainties to matter.

The ideal-solution assumption mainly affects the dose. Let γ be the activity coefficient of a singly charged ion, and leave neutral HF ideal. Ka is then replaced by Ka/γ², while K is unchanged because the coefficients of F⁻ and HF₂⁻ cancel. The Davies equation gives

log₁₀γ = −0.509[√I/(1 + √I) − 0.3I],

where I is the ionic strength in M. All ions here are singly charged, so I equals h. Solving the balances self-consistently raises the dose from 0.016 to 0.021 M, by about 27 %. The rate change becomes +1.4 %. If HF forms no dimers, about 0.02 M is therefore the better estimate of the dose.

The size of the rate change, and in some cases its sign, depends on less certain inputs:

- With K = 3 or 5 M⁻¹, the rate changes by +1.9 % or +0.6 %. The slopes a and b depend on the constants used when they are fitted. With larger constants, for example Ka = 1.3×10⁻³ M and K = 9.6 M⁻¹, the dose rises to 0.028 M and the break-even ratio falls to 3.4, so the rate falls for b/a = 4.
- With a held fixed and b/a = 3 or 6, it changes by +2.5 % or −1.2 %.
- Suppose HF also forms a dimer (HF)₂ that does not etch, with [(HF)₂] = (3 M⁻¹)H². The fluorine balance then gains the term 2[(HF)₂], and the rate change is −0.7 %. The dose falls as well, from 0.016 to 0.013 M in the ideal solution. The importance of this dimer in dilute HF is disputed, and the opposite picture is also in use: monomeric HF is inert, while (HF)₂ and HF₂⁻ etch. With the same dimer constant and R = d[(HF)₂] + b[HF₂⁻], halving the bifluoride changes the rate by about +2 %, −11 % or −20 % for b/d = 1, 4 or 8. The figure of −0.7 % for the inert dimer keeps the same a and b, although slopes fitted with a dimer included would differ.

A constant offset in the rate law cancels from R₁ − R₀ but alters the percentage. An offset of −0.5 nm/min, for example, would turn +1.2 % into +2.5 %.

Temperature control matters at least as much. For a rough activation energy E = 0.35 eV, warming from T = 298.15 K by 1 K multiplies the rate by

exp{(E/k_B)[1/T − 1/(T + 1 K)]} = 1.047,

where k_B is Boltzmann's constant. This 4.7 % increase is about four times the calculated chemical effect. Two other effects are smaller than the calculated change. Dilution by the 12 M acid lowers the rate by 0.14 %. Dissolving 10 nm of oxide, at 1 cm² of film per mL of bath, a density of 2.2 g/cm³ and six HF per SiO₂, uses 0.22 % of the HF.

Over the cases considered, the model thus gives a dose between about 0.01 and 0.03 M. The rate change is a few per cent at most in the cases where molecular HF strongly dominates the rate, as in the assumed law, where it carries about 90 %. If bifluoride carries a large share, the rate can fall by tens of per cent. The model settles neither the sign nor the size of the change for a real bath. If the change is only about 1 %, as in the example, measuring its sign would need temperature control much better than 1 K. In any case, a direct influence of H⁺ or Cl⁻ on the surface reaction would have to be separated from the change in composition.
